\section*{Opaque tunnelling prefactor with different source and channel masses}

\section{Definitions and conventions}

An electron of energy $E$ travels along $x$ from a source ($x<0$) through a channel ($0<x<L$) into a drain ($x>L$). The potential energy is zero in both leads and $U>E$ in the channel. The effective mass is $m_{\rm o}$ outside and $m_{\rm i}$ inside. The bands are parabolic, the motion is coherent and the incidence is normal, so there is no momentum parallel to the interfaces. The Hamiltonian is
\begin{equation}
H=-\frac{\hbar^2}{2}\frac{d}{dx}\frac{1}{m(x)}\frac{d}{dx}+U(x),
\end{equation}
with no additional term located at the interfaces. The wave number outside and the decay constant inside are
\begin{equation}
k=\frac{\sqrt{2m_{\rm o}E}}{\hbar},\qquad
\kappa=\frac{\sqrt{2m_{\rm i}(U-E)}}{\hbar}.
\end{equation}
Three abbreviations are used throughout:
\begin{equation}
v=\frac{k}{m_{\rm o}},\qquad w=\frac{\kappa}{m_{\rm i}},\qquad r=\frac{v}{w}.
\end{equation}
The electron's velocity outside is $\hbar v$. The quantity $\hbar w$ has the unit of a velocity, but nothing travels at that speed in the barrier. The barrier is called opaque when $q=e^{-2\kappa L}\ll1$. The claim to be derived is $T\simeq Aq$, where $A$ depends on $r$ alone and has its largest value, four, at $r=1$.

\subsection{What the Hamiltonian requires at an interface}

Write $H\psi=E\psi$ as $(\psi'/m)'=(2/\hbar^2)(U-E)\psi$ and integrate over a short interval of width $2\epsilon$ around an interface. The right side is bounded, so its integral vanishes as $\epsilon\to0$, and $\psi'/m$ has no jump. Then $\psi'=m(\psi'/m)$ is bounded, so $\psi$ has no jump either. The matching rule is therefore that $\psi$ and $\psi'/m$ are continuous.

The current is $J=\hbar\,{\rm Im}(\psi^*\psi'/m)$. Inside any region
\begin{equation}
\frac{dJ}{dx}=\hbar\,{\rm Im}\!\left[\frac{|\psi'|^2}{m}+\frac{2}{\hbar^2}(U-E)|\psi|^2\right]=0,
\end{equation}
because the bracket is real. At an interface both factors in $J$ are continuous, so $J$ is too. The rule conserves current everywhere.

\section{Simple case: one face and an endless barrier}

Let the barrier fill all of $x>0$. The wave is $e^{ikx}+\rho_0e^{-ikx}$ outside and $C_0e^{-\kappa x}$ inside. Continuity of $\psi$ and of $\psi'/m$ gives
\begin{equation}
1+\rho_0=C_0,\qquad iv(1-\rho_0)=-wC_0 .
\end{equation}
Dividing the second equation by $iv$ and using $-1/i=i$ gives $1-\rho_0=iC_0/r$. Adding this to the first equation removes $\rho_0$:
\begin{equation}
C_0=\frac{2}{1+i/r},\qquad |C_0|^2=\frac{4r^2}{1+r^2}.
\label{entry}
\end{equation}
The reflected amplitude is $\rho_0=C_0-1=(1-i/r)/(1+i/r)$, of modulus one. All the current returns, as it must when a single decaying exponential carries none.

Two limits test the result. For $r\to0$, which a very high barrier produces, $C_0\to0$: the wave has a node at a hard wall. For $r\to\infty$, $C_0\to2$: the incident and reflected waves add in phase and the density at the face is four times the incident density. A value above one is no contradiction, since $|C_0|^2$ compares densities, not currents.

\section{Adding the drain face}

With a finite barrier the three pieces of the wave are
\begin{equation}
e^{ikx}+\rho e^{-ikx},\qquad Ce^{-\kappa x}+De^{\kappa x},\qquad te^{ik(x-L)} .
\end{equation}
At $x=L$ the matching rule reads
\begin{align}
Ce^{-\kappa L}+De^{\kappa L}&=t,\\
De^{\kappa L}-Ce^{-\kappa L}&=irt,
\end{align}
where the second line has been divided by $w$. Half the difference and half the sum give
\begin{equation}
Ce^{-\kappa L}=\frac{t(1-ir)}{2},\qquad De^{\kappa L}=\frac{t(1+ir)}{2}.
\label{drain}
\end{equation}
Hence
\begin{equation}
\frac{|t|^2}{|C|^2q}=\frac{4}{1+r^2},\qquad
\left|\frac DC\right|=q .
\label{exit}
\end{equation}
The growing exponential is as large as the decaying one at the drain face, but at the source face it is smaller by the factor $q$. In an opaque barrier the source face therefore behaves as if the barrier had no end, and $|C|^2\simeq|C_0|^2$. The leads are alike, so $T=|t|^2$, and the two face factors multiply:
\begin{equation}
T\simeq\frac{4r^2}{1+r^2}\,\frac{4}{1+r^2}\,q=Aq,\qquad
A=\frac{16r^2}{(1+r^2)^2}=\frac{16}{(r+1/r)^2}.
\label{A}
\end{equation}

The growing term is small at the source, yet it cannot be dropped from the current. Inside the barrier
\begin{equation}
J=\hbar w\,{\rm Im}\big[(C^*e^{-\kappa x}+D^*e^{\kappa x})(De^{\kappa x}-Ce^{-\kappa x})\big]
=2\hbar w\,{\rm Im}(C^*D).
\end{equation}
From (\ref{drain}), $C^*D=|t|^2(1+ir)^2/4$, whose imaginary part is $r|t|^2/2$. Thus $J=\hbar wr|t|^2=\hbar v|t|^2$, the current in the drain. Tunnelling current is carried by the overlap of the two exponentials.

For equal masses, $r^2=E/(U-E)$ and (\ref{A}) becomes $A=16E(U-E)/U^2$. This is the single-mass prefactor.

\section{Any thickness, and the error of the opaque form}

To find how good (\ref{A}) is, keep $D$ at the source. The conditions there are $1+\rho=C+D$ and $iv(1-\rho)=w(D-C)$. The second gives $1-\rho=i(C-D)/r$, and the sum is
\begin{equation}
2=C(1+i/r)+D(1-i/r).
\end{equation}
Insert $C$ and $D$ from (\ref{drain}). The products needed are
\begin{align}
(1-ir)(1+i/r)&=2+i(1/r-r),\\
(1+ir)(1-i/r)&=2-i(1/r-r).
\end{align}
After multiplication by $2/t$,
\begin{equation}
\frac4t=2(e^{\kappa L}+e^{-\kappa L})+i\Big(\frac1r-r\Big)(e^{\kappa L}-e^{-\kappa L}),
\end{equation}
so that
\begin{equation}
\frac1t=\cosh\kappa L+\frac i2\Big(\frac1r-r\Big)\sinh\kappa L .
\end{equation}
Take the squared modulus, replace $\cosh^2$ by $1+\sinh^2$, and use $1+\frac14(r-1/r)^2=\frac14(r+1/r)^2$:
\begin{equation}
\frac1T=1+\frac14\Big(r+\frac1r\Big)^2\sinh^2\kappa L
=1+\frac4A\sinh^2\kappa L .
\label{exact}
\end{equation}
Since $4\sinh^2\kappa L=1/q-2+q$, multiplying by $Aq$ yields
\begin{equation}
\frac{Aq}{T}=1+(A-2)q+q^2 .
\label{error}
\end{equation}
The left side is the opaque estimate divided by the full result of this model. Because $0<A\le4$, as shown in the next section, it lies between $(1-q)^2$ and $(1+q)^2$. A severe mismatch does not spoil the approximation; what matters is $q$.

At $L=0$, $q=1$ and (\ref{error}) gives $A/T=A$, hence $T=1$, as it should for no barrier. At $r=1$, (\ref{exact}) gives $T=1/\cosh^2\kappa L$, which tends to $4q$ for a thick barrier.

Another limit is $E\to U$ at fixed $L$. Then $\kappa\to0$ and $r\to\infty$, while $r\kappa=vm_{\rm i}$ stays finite. Equation (\ref{exact}) tends to $T=[1+(vm_{\rm i}L/2)^2]^{-1}$. The opaque form gives zero there, because $A\to0$. It fails since $q\to1$, not because the matching has changed.

\section{The peak at four}

For positive $r$,
\begin{equation}
r+\frac1r-2=\Big(\sqrt r-\frac1{\sqrt r}\Big)^2\ge0,
\end{equation}
with equality only at $r=1$. Therefore
\begin{equation}
A\le\frac{16}{2^2}=4,\qquad A=4\iff \frac{k}{m_{\rm o}}=\frac{\kappa}{m_{\rm i}} .
\end{equation}
At the match each face contributes a factor two. Raising $r$ increases the density that enters at the source, but reduces the exit factor at the drain; the product is largest where the two factors are equal.

Setting $r=e^s$ gives $A=4/\cosh^2s$. The peak is symmetric in $\ln r$, so a lead that is too fast by some factor is as bad as one too slow by the same factor. The prefactor has fallen to two when $r+1/r=2\sqrt2$, that is, at $r=\sqrt2\pm1$, or 0.414 and 2.414. Far from the match $A\simeq16r^2$ for small $r$ and $A\simeq16/r^2$ for large $r$. At $r=0.1$ and $r=10$ this estimate is 0.16; numerical solution of the four matching equations gives 0.1568 at both.

\subsection{The peak in energy is not a peak of transmission}

From the definitions,
\begin{equation}
r^2=\frac{E/m_{\rm o}}{(U-E)/m_{\rm i}} .
\label{r2}
\end{equation}
At fixed $U$, $r=1$ at $E^*=Um_{\rm o}/(m_{\rm o}+m_{\rm i})$. At fixed $E$, the matching barrier height is $U-E=Em_{\rm i}/m_{\rm o}$. Since $d\kappa/dE=-m_{\rm i}/(\hbar^2\kappa)$,
\begin{equation}
\frac{d\ln T}{dE}\simeq\frac{d\ln A}{dE}+\frac{2m_{\rm i}L}{\hbar^2\kappa}.
\end{equation}
At $E^*$ the first term is zero and the second is positive. The transmission is still rising with energy when its prefactor passes through the maximum.

\section{Does current conservation alone fix the answer?}

Suppose first that $\psi$ and $\psi'$ were made continuous. The amplitudes and $T$ would follow from the same formulas with $r$ replaced by $k/\kappa=rm_{\rm o}/m_{\rm i}$. The quantity ${\rm Im}(\psi^*\psi')$ would pass unchanged through the faces, and the current inside would be $m_{\rm o}/m_{\rm i}$ times that outside. Reflection and transmission would still add to one, because both leads have the same mass. That sum cannot reveal the fault; the current inside the barrier does.

Now suppose that on entering the channel $\psi$ is multiplied by a real constant $c$ and $\psi'/m$ is divided by $c$, with the reverse at the drain. The product in $J$ is unchanged, so current is conserved. At the source,
\begin{equation}
c(1+\rho)=C+D,\qquad \frac{iv}{c}(1-\rho)=w(D-C).
\end{equation}
Dividing both by $c$ and renaming $C/c$ and $D/c$ restores the earlier equations with $v$ replaced by $v/c^2$; the drain face works in the same way. The peak is still four, but it sits at $r=c^2$. A numerical search with $c=1.3$ finds it at $r=1.69$. Conservation of current is thus necessary but not sufficient. The match at $r=1$ also needs continuous $\psi$, which here follows from the Hamiltonian. An interface with its own microscopic structure may need another rule, and then the bound of four need not hold. A term $G\delta(x)$ at each face keeps $\psi$ continuous and conserves current, but makes $\psi'/m$ jump by $g\psi$ with $g=2G/\hbar^2$. The same steps give $A=16v^2w^2/[v^2+(w+g)^2]^2$, whose peak lies at $v=|w+g|$ and has height $4w^2/(w+g)^2$. With the $w$ of the worked example below and $G=-0.1$ eV nm, the peak is 8.1 at $r=0.70$.

\section{Unequal source and drain}

Let the leads have $v_{\rm s}$ and $v_{\rm d}$, with $r_{\rm s}=v_{\rm s}/w$ and $r_{\rm d}=v_{\rm d}/w$. Transmission is a ratio of currents, so $T=(v_{\rm d}/v_{\rm s})|t|^2$. The entry factor contains $r_{\rm s}$ and the exit factor $r_{\rm d}$:
\begin{equation}
A=\frac{r_{\rm d}}{r_{\rm s}}\,\frac{4r_{\rm s}^2}{1+r_{\rm s}^2}\,\frac{4}{1+r_{\rm d}^2}
=4\,\frac{2r_{\rm s}}{1+r_{\rm s}^2}\,\frac{2r_{\rm d}}{1+r_{\rm d}^2}.
\end{equation}
Each fraction is at most one, so the bound of four survives and is reached when both leads match. For $r_{\rm s}=r_{\rm d}$ the earlier result returns.

\section{Worked example: a GaN channel between TiN contacts}

Take a 5 nm GaN channel with $m_{\rm i}=0.20\,m_0$ and a barrier 0.6 eV above the Fermi level. These are rough values. The TiN source and drain are represented crudely by one band of mass $m_0$ with the Fermi level 5 eV above its bottom. Transport is perpendicular to the polar axis of GaN, so no polarization field is included along the path. At the Fermi level $k=11.456$ nm$^{-1}$, and
\begin{equation}
\kappa=k\sqrt{\frac{0.20\times0.6}{1.00\times5}}=1.775\ {\rm nm^{-1}} .
\end{equation}
In units of nm$^{-1}m_0^{-1}$, $v=11.456$ and $w=1.7747/0.20=8.874$. Therefore
\begin{align}
r&=11.456/8.874=1.291,\\
A&=16(1.667)/(2.667)^2=3.75,\\
2\kappa L&=2(1.7747)(5.0)=17.75,\\
T&\simeq3.75\times1.961\times10^{-8}=7.35\times10^{-8}.
\end{align}
The entry and exit factors are 2.5 and 1.5. The contact is close to its match: $A$ is 6\% below four.

The matching rule can be tested without imposing it. On a lattice of spacing $a$ the kinetic part of $H$ is
\begin{equation}
-\frac{\hbar^2}{2a^2}\left[\frac{\psi_{j+1}-\psi_j}{m_{j+1/2}}-\frac{\psi_j-\psi_{j-1}}{m_{j-1/2}}\right],
\end{equation}
with a mass on each bond. With 4000 bonds across the channel this gives $T=7.3543\times10^{-8}$, against $7.3541\times10^{-8}$ from the opaque formula. Continuous $\psi'$ would give $A=0.366$, too small by a factor of 10.2, and a fivefold jump of the current. For a drain band bottom lowered abruptly by 10 eV, with the barrier kept flat, the unequal-lead formula gives $A=2.89$, and the lattice transmission agrees within 0.3\%.

With the barrier top fixed at 5.6 eV, the match is at $E^*=5.6/1.2=4.67$ eV. There $T=9.8\times10^{-10}$, about 75 times smaller than at the Fermi level, although $A$ is larger. With the Fermi level fixed instead, the matching barrier is 1.0 eV high.

\subsection{Neglected effects}

Each factor below multiplies $T$ when one change is made and the other settings are kept. The factors should not simply be multiplied together.

In a two-band description with a gap of 3.4 eV, the mass at this depth falls to $0.20(1-0.6/3.4)=0.165\,m_0$. Since $\kappa\propto\sqrt{m_{\rm i}}$, the exponent drops by 1.64, a factor of 5.2; the prefactor rises by 4\%, and $T$ grows 5.4 times. This ascribes the whole inverse mass to the coupling with the valence band, a Kane energy of $3.4/0.20=17$ eV. For Kane energies from 13.6 to 19.8 eV, with the rest of the inverse mass independent of energy, the factor runs from 4.0 to 6.8. A GaN mass 10\% larger would instead reduce $T$ to 0.41 of its value. Halving the electron velocity in the metal changes $A$ to 3.32 and $T$ by only 11\%.

The image force, with a fast permittivity of 5.3 and the potential cut off at the metal band bottom, raises $T$ 7.7 times. The lowering at mid-channel is 0.038 eV, which applied uniformly would give a factor of about 1.7. The remainder comes from the stronger lowering towards the faces, where the classical image potential is least reliable. Cutting it off at the Fermi level gives 4.8 instead of 7.7, and moving the image planes 0.1 nm into the metal gives 3.5, so this factor is uncertain by about a factor of two.

A transverse wave number $k_t$, conserved at the faces, changes $k^2$ to $k^2-k_t^2$ and $\kappa^2$ to $\kappa^2+k_t^2$ for isotropic masses. To first order the exponent grows by $Lk_t^2/\kappa$. At $k_t=\sqrt{\kappa/L}=0.60$ nm$^{-1}$ this is one, and the full formula gives a factor of 0.39. Electrons near normal incidence dominate.

At 300 K and small bias, averaging over the thermal window raises the tunnelling by a factor of 1.30. For one normal-incidence mode the current over the barrier is $1.5\times10^{-4}$ of the tunnelling current.

\subsection{Comparison with real devices}

A 5 nm channel is far shorter than that of usual GaN transistors, and the contact barrier varies with surface preparation. TiN is not a one-band metal. Halving the velocity in the metal has a modest effect only because $r$ goes from 1.29 to 0.65, across the peak; doubling it would roughly halve $T$. Nor does a one-band lead show how well the real states of TiN couple to those of GaN. A working transistor does not have a flat barrier, and the effect of its shape depends on the voltages applied. A linear drop of 0.05 V raises $T$ 1.44 times; a drop of 0.5 V raises it 59 times, at a field of 1 MV/cm, below the rough 3 MV/cm breakdown field of GaN. A gate that lifts mid-channel by 0.3 eV in a parabolic profile reduces $T$ to 0.068 of its value. Phonon-assisted and trap-assisted tunnelling are not estimated. The value $7\times10^{-8}$ is therefore a property of the rectangular model, not a leakage prediction. The numerical output lists the main computed values.

\section*{Computed values}
\begin{verbatim}
INPUTS (rough: TiN source and drain, GaN channel)
mass outside, inside: 1.00, 0.20 m0
Fermi level above metal band bottom: 5.00 eV
barrier above Fermi level: 0.60 eV
barrier length: 5.0 nm
MAIN RESULTS
k outside: 11.456 1/nm
kappa inside: 1.7747 1/nm
k/m_out: 11.456 1/(nm m0)
kappa/m_in: 8.874 1/(nm m0)
ratio r: 1.2910 (no unit)
prefactor A: 3.7500 (no unit)
2 kappa L: 17.747 (no unit)
exp(-2 kappa L): 1.9611e-08 (no unit)
T opaque formula: 7.3541e-08 (no unit)
T from lattice Hamiltonian: 7.3543e-08 (no unit)
entry, exit face factors: 2.5000, 1.5000
MATCHING AND PEAK
A if psi' is continuous: 0.3662 (no unit)
correct A / that A: 10.24 (no unit)
current inside/outside, psi'/m rule: 1.0000
current inside/outside, psi' rule: 5.0000
numerical peak: r = 1.0000, A = 4.0000
A = 2 at r = 0.4142 and 2.4142
psi jump c = 1.30: peak at r = 1.6900
A from linear solve at r = 0.1: 0.1568
A from linear solve at r = 0.5: 2.5600
A from linear solve at r = 2.0: 2.5600
A from linear solve at r = 10.0: 0.1568
matching energy at fixed barrier top: 4.6667 eV
T at that energy: 9.753e-10 (no unit)
matching barrier at fixed Fermi level: 1.000 eV
A there, from lattice: 4.0000 (no unit)
drain bottom lower by 10 eV: A = 2.8868
NEGLECTED EFFECTS (factor on T unless stated)
fast permittivity 5.3, gap 3.4 eV (rough)
image lowering at mid-channel: 0.0377 eV
image force: 7.746
two-band mass in gap: 0.1647 m0
nonparabolic band: 5.373
drain bias 0.05 V, 0.10 MV/cm: 1.44
drain bias 0.50 V, 1.00 MV/cm: 59.3
gate lifts mid-channel by 0.3 eV: 6.751e-02
GaN mass larger by 10 percent: 0.410
metal velocity halved: A = 3.3218, factor 0.886
transverse wave number tried: 0.596 1/nm
its effect: A = 3.8432, factor on T 0.387
thermal energy at 300 K: 0.02585 eV
thermally averaged tunnelling / T: 1.298
over-barrier / tunnelling, one mode: 1.513e-04
\end{verbatim}
